# Odd and even torkance of a Rashba ferromagnet: the bare Kubo bubble

**Q.** An electric field applied to a Rashba ferromagnet exerts a torque on its magnetization. Before we argue about clean limits, what is the model, and what is the sign of the torque?

**A.** In atomic units, with electron charge $-1$, take

$$H=\frac{k^2}{2m}+\alpha(\sigma_xk_y-\sigma_yk_x)+\Delta\,\mathbf n\cdot\boldsymbol\sigma ,\qquad \alpha,\Delta>0 ,$$

where $\mathbf n$ is the direction of the magnetization. The electrons act on $\mathbf n$ through the effective field $-\partial H/\partial\mathbf n=-\Delta\boldsymbol\sigma$, so the torque on the magnetization is

$$\mathbf T=\mathbf n\times(-\Delta\boldsymbol\sigma)=-\Delta\,\mathbf n\times\boldsymbol\sigma .$$

The torkance $t_i$ is defined by $\langle T_i\rangle=t_iE$ per unit area, with the field $E$ along $x$. "Odd" and "even" say what the torque does when $\mathbf n\to-\mathbf n$. A field-like torque $\mathbf n\times\hat{\mathbf y}$ is odd, and a damping-like torque $\mathbf n\times(\mathbf n\times\hat{\mathbf y})$ is even.

I assume zero temperature and $n_z\neq0$. The bands are split by $2|\mathbf d|$, where $\mathbf d=(\alpha k_y+\Delta n_x,\,-\alpha k_x+\Delta n_y,\,\Delta n_z)$, so the splitting never falls below $2\Delta|n_z|$.

**Q.** Which response formula do you use? I don't want to take its sign on trust.

**A.** Switch on the potential energy $+Ex\,e^{\eta t}$. To first order the density matrix between exact eigenstates $p,q$ of the disordered sample is $\delta\rho_{pq}=Ex_{pq}(f_p-f_q)/(E_p-E_q-i\eta)$. With $G^{R,A}=(\epsilon-H\pm i\eta)^{-1}$ and $\delta=\delta(\epsilon-H)$, this gives

$$t=\int d\epsilon\,f\,\mathrm{Tr}\,[\,TG^Rx\,\delta+T\,\delta\,xG^A\,].$$

Now use $v=i[H,x]$. Since $H\delta=\epsilon\delta$, we have $[H,x]\delta=-(\epsilon-H)x\delta$. With $G'=dG/d\epsilon=-G^2$ this gives $G^Rx\delta=-iG^{R\prime}v\delta$, and likewise $\delta xG^A=i\delta vG^{A\prime}$. The leftover terms contain $\eta/(\omega-i\eta)^2$, with $\omega=E_p-E_q$. This integrates to zero against a smooth density of matrix elements, which a large disordered sample is assumed to have. Writing $D=G^R-G^A=-2\pi i\,\delta$,

$$t=\frac1{2\pi}\int d\epsilon\,f\,\mathrm{Tr}\,[\,TG^{R\prime}vD-TDvG^{A\prime}\,].$$

The approximation comes now. Each $G$ is averaged over disorder separately, and the average is taken as $G^{R,A}=(\epsilon-H\pm i\Gamma)^{-1}$ with one constant $\Gamma$. This is the bare bubble; the averages that tie the two $G$'s together are dropped.

**Q.** Where does the separation into odd and even come from?

**A.** From time reversal. Use band states $a,b$ at fixed $\mathbf k$, define $W_{ab}=T_{ab}v_{ba}$, and let $\sum$ include $\int d^2k/4\pi^2$. Then

$$t=\frac1{2\pi}\sum_{ab}W_{ab}\int d\epsilon\,f\,[D_aG_b^{R\prime}-D_bG_a^{A\prime}].$$

Time reversal flips $\boldsymbol\sigma$ and $\mathbf k$, so it maps $H$ at $(\mathbf n,\mathbf k)$ onto $H$ at $(-\mathbf n,-\mathbf k)$ with the same energies. The operator $-\Delta\mathbf n\times\boldsymbol\sigma$ goes into the torque operator for $-\mathbf n$ with sign $+$, while $v$ acquires a minus sign. Time reversal is antiunitary, so matrix elements are also conjugated:

$$W_{ab}(-\mathbf n,-\mathbf k)=-W_{ab}^*(\mathbf n,\mathbf k).$$

Re $W$ therefore gives the odd torkance and Im $W$ the even one, at any $\Gamma$.

Since $W_{ba}=W_{ab}^*$, Re $W$ selects the part of the bracket symmetric in $a,b$:

$$\tfrac12[D_a(G_b^R-G_b^A)'+D_b(G_a^R-G_a^A)']=\tfrac12(D_aD_b)' .$$

The energy integral gives $\tfrac12D_aD_b=-2\pi^2\delta_a\delta_b$ at $\mu$, so

$$t^{\rm odd}=-\pi\sum_{ab}\mathrm{Re}W_{ab}\,\delta_a(\mu)\delta_b(\mu),\qquad \delta_a(\epsilon)=\frac{\Gamma/\pi}{(\epsilon-E_a)^2+\Gamma^2}.$$

The antisymmetric part is $D_aR_b'-D_bR_a'$ with $R=\mathrm{Re}\,G^R$. Multiplying by $i\,\mathrm{Im}W_{ab}/2\pi$ and using $D=-2\pi i\delta$,

$$t^{\rm even}=2\sum_{a\ne b}\mathrm{Im}W_{ab}\int d\epsilon\,f\,\delta_aR_b' .$$

The terms $a=b$ are absent because $W_{aa}$ is real.

**Q.** So the even part has no intraband term. What happens to each part as $\Gamma\to0$?

**A.** In the odd part, $\int d\epsilon\,\pi\delta_a^2=1/(2\Gamma)$, so $\pi\delta_a^2$ becomes $\delta(\mu-E_a)/(2\Gamma)$ and

$$t^{\rm odd}\to\frac C\Gamma,\qquad C=-\frac12\sum_aT_{aa}v_{aa}\,\delta(E_a-\mu).$$

For $a\neq b$, one Lorentzian is evaluated a gap away from its peak and is of order $\Gamma$, so these terms vanish. The result is the torque of a Fermi sea displaced by $-E\tau$ with $\tau=1/(2\Gamma)$.

In the even part, $\delta_a$ sharpens and $R_b'\to-1/(E_a-E_b)^2$:

$$t^{\rm even}\to-2\sum_{a\ne b}f_a\frac{\mathrm{Im}W_{ab}}{(E_a-E_b)^2}.$$

The tail of $\delta_a$ under the peak of $R_b'$ adds about $\Gamma R_b(\mu)/\pi(E_a-E_b)^2$. Its sum over $\mathbf k$ is a principal value times $\Gamma$, and it also vanishes.

The divergence needs $C\ne0$, and symmetry can remove single components of $C$. It also needs $E$ to be taken small first, so that the displacement $E\tau$ stays far below the Fermi momentum.

**Q.** Show me that $C$ is not zero here.

**A.** Take $\mathbf n=\hat{\mathbf z}$ and $\mu>\Delta$, so that both bands $s=\pm$ are cut. With $\varepsilon=\sqrt{\Delta^2+\alpha^2k^2}$ the energies are $k^2/2m+s\varepsilon$. Inserting $k^2=(\varepsilon^2-\Delta^2)/\alpha^2$ at the Fermi level gives

$$\varepsilon^2+2sm\alpha^2\varepsilon-P=0,\qquad P=\Delta^2+2m\alpha^2\mu ,$$

$$\varepsilon_\pm=S\mp m\alpha^2,\quad S^2=m^2\alpha^4+P,\quad \varepsilon_--\varepsilon_+=2m\alpha^2,\quad \varepsilon_+\varepsilon_-=P .$$

Here $T_x=\Delta\sigma_y$ and $T_y=-\Delta\sigma_x$. The spin in band $s$ is $s\mathbf d/\varepsilon$, so $T_{x,ss}=-s\alpha\Delta k_x/\varepsilon$. The velocity is $v_{x,ss}=w\cos\varphi$, where $w=k(1/m+s\alpha^2/\varepsilon)$ is the radial slope of the band. The radial integral of $w\,\delta(E_s-\mu)$ is 1, so the velocity cancels against the density of states. The angular integral of $\cos^2\varphi$ is $\pi$, hence

$$C_x=\frac{\alpha\Delta}{8\pi}\Big(\frac{k_+^2}{\varepsilon_+}-\frac{k_-^2}{\varepsilon_-}\Big).$$

With $k^2/\varepsilon=(\varepsilon-\Delta^2/\varepsilon)/\alpha^2$ and $1/\varepsilon_+-1/\varepsilon_-=2m\alpha^2/P$, the bracket is $-2m(1+\Delta^2/P)$. Therefore

$$t_x^{\rm odd}\to-\frac{m\alpha\Delta}{4\pi\Gamma}\Big(1+\frac{\Delta^2}{P}\Big).$$

This is nonzero for any $\alpha,\Delta>0$. The $y$ component averages to zero over angle.

**Q.** And the even part? I'd like to see the mechanism, not only Im $W$.

**A.** The field drives $\dot k_x=-E$, so $\dot{\mathbf d}=(0,\alpha E,0)$, and a spin cannot follow the turning $\mathbf d$ without lag. In the lower band write $\mathbf s=-\hat{\mathbf d}+\delta\mathbf s$. The equation $\dot{\mathbf s}=2\mathbf d\times\mathbf s$ gives, to first order in $E$, $-\dot{\hat{\mathbf d}}=2\mathbf d\times\delta\mathbf s$. Crossing with $\hat{\mathbf d}$,

$$\delta\mathbf s=\frac{\hat{\mathbf d}\times\dot{\hat{\mathbf d}}}{2\varepsilon}=\frac{\mathbf d\times\dot{\mathbf d}}{2\varepsilon^3},\qquad \delta s_x=-\frac{\alpha\Delta E}{2\varepsilon^3}.$$

Each filled lower state thus contributes $\alpha\Delta^2/(2\varepsilon^3)$ to $t_y$, and a filled upper state contributes the opposite.

The interband formula gives the same value. For $a$ lower and $b$ upper, $W_{ab}=\alpha\Delta(\sigma_x)_{ab}(\sigma_y)_{ba}$ has imaginary part $-\alpha\Delta^2/\varepsilon$, and $-2\,\mathrm{Im}W_{ab}/(2\varepsilon)^2=\alpha\Delta^2/(2\varepsilon^3)$.

Only the ring between the Fermi circles remains. With $k\,dk=\varepsilon\,d\varepsilon/\alpha^2$,

$$t_y^{\rm even}\to\int_{k_+}^{k_-}\frac{k\,dk}{2\pi}\frac{\alpha\Delta^2}{2\varepsilon^3}=\frac{\Delta^2}{4\pi\alpha}\Big(\frac1{\varepsilon_+}-\frac1{\varepsilon_-}\Big)=\frac{m\alpha\Delta^2}{2\pi P}.$$

This limit is finite and contains no scattering time.

**Q.** Does the conclusion survive if only the lower band is occupied?

**A.** Yes. For $-\Delta<\mu<\Delta$ the upper Fermi circle is missing and the lower band is filled from $k=0$, where $\varepsilon=\Delta$. The same integrals give

$$t_x^{\rm odd}\to-\frac{\alpha\Delta}{8\pi\Gamma}\frac{k_-^2}{\varepsilon_-},\qquad t_y^{\rm even}\to\frac{\Delta^2}{4\pi\alpha}\Big(\frac1\Delta-\frac1{\varepsilon_-}\Big).$$

At $\mu=\Delta$ one has $\varepsilon_+=\Delta$ and $k_+=0$, so these join the two-band results continuously.

**Q.** Put in numbers. How small must $\Gamma$ be?

**A.** Take $\alpha=1$ eV Å, $\Delta=0.4$ eV, $\mu=1$ eV and the free-electron mass, for which $\hbar^2/m=7.62$ eV Å$^2$. Then $m\alpha^2=1/7.62=0.1312$ eV and $P=0.16+2(0.1312)(1)=0.4225$ eV$^2$. The limits are

$$\Gamma t_x=-\frac{0.1312\times0.4}{4\pi}\Big(1+\frac{0.16}{0.4225}\Big)=-0.00576\ e\,\text{eV/Å},$$

$$t_y=\frac{0.1312\times0.16}{2\pi\times0.4225}=0.00791\ e/\text{Å}.$$

I also integrated the whole bubble numerically at finite $\Gamma$, by Gauss–Legendre quadrature over $k$ and energy and an even sum over angle. The part with two retarded functions was integrated along $\mu+iy$, where it is smooth.

| $\Gamma$ (eV) | $t_x$ ($e$/Å) | $\Gamma t_x$ ($e$ eV/Å) | $t_y$ ($e$/Å) |
|---|---|---|---|
| 0.1 | −0.0563 | −0.00563 | 0.00773 |
| 0.05 | −0.1145 | −0.00573 | 0.00786 |
| 0.025 | −0.2300 | −0.00575 | 0.00790 |
| 0.0125 | −0.4606 | −0.00576 | 0.00791 |

At 0.1 eV both $\Gamma t_x$ and $t_y$ are about 2% below their limits; at 0.0125 eV both are 0.04% below. In the last halving of $\Gamma$ each deviation falls by a factor of 4.00, so the approach is quadratic in this range.

A tilted magnetization behaves alike. At polar angle 50° and azimuth 35° I evaluated the two band sums numerically. At $\Gamma=0.02$ eV the bubble's odd vector, times $\Gamma$, differs from its limit by 0.14% of the length of that limit, and the even vector by 0.15%.

**Q.** My real objection is to the dropped vertex corrections. Does the finite even limit survive them?

**A.** Not for short-range, spin-independent disorder with both bands cut. I take $\mathbf n=\hat{\mathbf z}$ and sum the ladder diagrams, those whose impurity lines do not cross. For such disorder, of strength $u$, the broadening is $\pi u\sum_sN_s\tfrac12(1+s\sigma_z\Delta/\varepsilon_s)$, where $N_s=k_s/(2\pi w_s)=m\varepsilon_s/(2\pi S)$ is the density of states. The $\sigma_z$ terms cancel and $\Gamma=um/2$, so a constant $\Gamma$ is the right broadening at leading order. But the same disorder replaces $v$ by the solution of

$$\tilde v=v+u\int\frac{d^2k}{4\pi^2}\,G^R\tilde vG^A ,\qquad v=\frac{k_x}m-\alpha\sigma_y .$$

Try $\tilde v=k_x/m$. It commutes with $G$, and $G^RG^A\to(\pi/\Gamma)\sum_s\delta(E_s-\mu)\tfrac12(1+s\hat{\mathbf d}\cdot\boldsymbol\sigma)$. After the angular integral only $\sigma_y$ is left:

$$\int\frac{d^2k}{4\pi^2}\,G^R\frac{k_x}mG^A=\frac{\pi}{2\Gamma}\,\frac{\alpha(k_-^2-k_+^2)}{4\pi S}\,\sigma_y=\frac{m\alpha}{2\Gamma}\,\sigma_y ,$$

because $k_-^2-k_+^2=(\varepsilon_-^2-\varepsilon_+^2)/\alpha^2=4mS$. Multiplied by $u=2\Gamma/m$ this is $\alpha\sigma_y$, which is $\tilde v-v$. The trial solution holds at leading order.

**Q.** Which part of the torkance does this vertex enter?

**A.** Expanding $D$ in the response formula and collecting the total derivative gives

$$t=\frac1{2\pi}\Big\{-\mathrm{Tr}\,[TG^RvG^A]_\mu+2\,\mathrm{Re}\!\int\! d\epsilon\,f\,\mathrm{Tr}\,[TG^{R\prime}vG^R]\Big\}.$$

The corrected vertex enters the first term. For the bare $v$, the spin trace makes the even part of that term $2\alpha\Delta^2\Gamma/\pi$ divided by $[(\mu-E_+)^2+\Gamma^2][(\mu-E_-)^2+\Gamma^2]$. As $\Gamma\to0$ it becomes

$$\frac{\alpha\Delta^2}2\sum_s\frac{N_s}{\varepsilon_s^2}=\frac{m\alpha\Delta^2}{4\pi S}\,\frac{2S}P=\frac{m\alpha\Delta^2}{2\pi P},$$

the whole even limit. The second term therefore adds nothing to it, and its own vertex corrections are at most of order $u\propto\Gamma$.

With $\tilde v=k_x/m$ the first term contains only $\sigma_y$. Then $T_y=-\Delta\sigma_x$ gives zero, and $T_x=\Delta\sigma_y$ gives $-m\alpha\Delta/(2\pi\Gamma)$. Corrections to the trial solution do not restore the even part. With constant $\Gamma$ the term $k_x/m$ produces no $\sigma_x$ at any $\Gamma$, because $k_xk_y$ averages to zero over angle. A leftover $c\,\sigma_y$ in $\tilde v$, with $c\to0$ as $\Gamma\to0$, reaches $T_y$ only through the finite bare response just computed, directly or by way of a $\sigma_x$ part of order $\Gamma c$ in $\tilde v$. Either way it adds only a term of order $c$. So within the ladder the even limit is cancelled, while the odd torkance still diverges as $1/\Gamma$ with a changed coefficient. Diagrams with two crossed impurity lines carry $u^2$ against two factors $G^RG^A\propto1/\Gamma$ and are therefore also of order $\Gamma^0$. They are not summed here and can leave a finite even torkance different from the bare one.

Solving the vertex equation numerically at $\Gamma=0.025$ eV gives $t_x=-0.332\ e$/Å, 1.44 times the bare value. The even torkance left over is 0.1% of the bare one if $u$ is fixed by requiring the broadening computed from $G$ to equal $\Gamma$ exactly, and about 2% if $u=2\Gamma/m$ is used; either residue falls in proportion to $\Gamma$. The value $-0.332$ uses the first choice of $u$ and a constant $\Gamma$. The same disorder also gives a $\sigma_z$ self-energy of about $-0.13\,\Gamma$, almost wholly real; including it self-consistently moves $t_x$ to $-0.330\ e$/Å, and the even residue stays below 1% and proportional to $\Gamma$. The finite interband limit is thus a property of the bare bubble, and for this disorder it is not a prediction.

**Q.** Then what can the numbers say about a device?

**A.** They give a scale. The parameters are rough values meant for an ultrathin cobalt film on platinum; a single pair of parabolic bands is a strong simplification of its $d$ bands. Assume $10^7$ A/cm$^2$ and 30 µΩ cm, hence $E=300$ V/cm, with $M_s=1.1\times10^6$ A/m and thickness $d_F=0.8$ nm. I hold $\Gamma=0.025$ eV, or $\tau=\hbar/2\Gamma=13$ fs, without deriving it from the resistivity; the model's own intraband conductivity at this $\Gamma$, spread over 0.8 nm, corresponds to about 50 µΩ cm rather than 30. The effective field is $|t|E/(M_sd_F)$, with $1\ e/\text{Å}=1.602\times10^{-9}$ C/m. The odd torque gives

$$\frac{0.230\times1.602\times10^{-9}\times3\times10^4}{1.1\times10^6\times0.8\times10^{-9}}\ \text{T}\approx13\ \text{mT},$$

and the even torque 0.43 mT, both for the bare bubble; the ladder factor 1.44 raises the odd field to 18 mT. The ratio of the two torkances, 29, agrees with $(P+\Delta^2)/(2\Gamma\Delta)$ from the two limits.

Besides the bare vertex, the even torque depends strongly on the assumption that platinum carries no spin current. A rough spin Hall conductivity $\sigma_{\rm SH}=3\times10^5$ S/m, fully absorbed by the film, gives a torkance $(\hbar/2e)\sigma_{\rm SH}=0.062\ e$/Å, about 8 times the bare even value. The model should not be used to estimate the damping-like torque of such a film. The odd field is no prediction for it either: it grows roughly as $\alpha/\Gamma$, both of which are assumed, the model's electrons carry only about 2% of the film's moment, and field-like fields measured on Pt/Co/AlO$_x$ at this current density are a few mT, below the 13–18 mT found here.

Three other effects are small within the model. Thermal smearing at 300 K, with $\Gamma$ held fixed, changes the two limits by less than 0.1%. The interband mixing by the field, $eE\alpha/(2\Delta)^2$, is about $5\times10^{-6}$. The Fermi sea shifts by $2\times10^{-4}$ of the smaller Fermi momentum, so linear response applies.
